# Projected range of boron in amorphous silicon near 10 keV

## A depth nearly proportional to energy

Simulated boron ions of 5, 10 and 20 keV come to rest in amorphous silicon at mean depths of 4.6, 4.4 and 4.4 nm per keV. Over this range the electronic drag doubles, so one might expect a clearly nonlinear dependence of depth on energy. Moreover, a 10 keV ion travels about 800 Å but ends only about 440 Å deep. Both facts can be understood from a transport equation for the mean depth; an expansion in the fraction of energy lost per collision then turns it into a formula for hand use.

The ion has mass $M_1$, atomic number $Z_1=5$ and energy $E$; the target atoms have $M_2$, $Z_2=14$ and number density $N=0.050$ Å$^{-3}$. The mass ratio is $\mu=M_2/M_1=2.551$. Collisions are classical, binary and independent, at random positions, so crystal channelling is excluded. The projected range $R(E)$ is the mean displacement at rest along the initial direction, first in an infinite medium. The algebra uses atomic units; numbers are in eV and Å.

## One collision

In the centre-of-mass frame the target atom has speed $V=M_1v/(M_1+M_2)$, and the collision turns its velocity through an angle $\Theta$. The velocity change has magnitude $2V\sin(\Theta/2)$. Since the atom was at rest in the laboratory, this is its recoil speed. Its energy is therefore
$$
T=\tfrac12M_2\,4V^2\sin^2\frac{\Theta}{2}=\gamma E\sin^2\frac{\Theta}{2},\qquad
\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.
$$
Here $\gamma=0.809$. Let $t=T/E$, and let $\varphi$ be the ion's laboratory deflection. The squared recoil momentum is $p^2+p'^2-2pp'\cos\varphi$, with $p^2=2M_1E$ and $p'^2=2M_1E(1-t)$; it also equals $2M_2Et$. Dividing by $2M_1E$,
$$
\mu t=2-t-2\sqrt{1-t}\cos\varphi
\quad\Rightarrow\quad
\cos\varphi=\frac{1-(1+\mu)t/2}{\sqrt{1-t}} .
$$

The relative motion has energy $E_c=EM_2/(M_1+M_2)$ and impact parameter $b$. If $v$ is the initial relative speed, angular momentum conservation gives $\dot\chi=vb/r^2$ for the polar angle $\chi$. Energy conservation gives $\dot r^2=v^2(1-V(r)/E_c-b^2/r^2)$, where $V(r)$ is now the potential. Dividing the two rates and counting the inward and outward halves,
$$
\Theta=\pi-2b\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{1-V(r)/E_c-b^2/r^2}},
$$
where $r_0$ is the turning point. The potential is a model input, the Ziegler–Biersack–Littmark (ZBL) form $V=Z_1Z_2\Phi(r/a)/r$, with $a=0.8853/(Z_1^{0.23}+Z_2^{0.23})$ and
$$
\begin{aligned}
\Phi(x)={}&0.18175e^{-3.1998x}+0.50986e^{-0.94229x}\\
&+0.28022e^{-0.4029x}+0.02817e^{-0.20162x}.
\end{aligned}
$$

## The two kinds of stopping

Nuclear stopping is $S_n=\int T\,d\sigma$, with $d\sigma=2\pi b\,db$. For hand use, with $\epsilon=aE_c/(Z_1Z_2)$, the ZBL fit is
$$
S_n\approx\frac{\pi a^2\gamma E}{\epsilon}\,
\frac{\ln(1+1.1383\epsilon)}{2(\epsilon+0.01321\epsilon^{0.21226}+0.19593\epsilon^{1/2})}.
$$
At 10 keV, $\epsilon=1.017$ and $a=0.1427$ Å. The last fraction is $0.769/2.456=0.313$, so
$$
NS_n\approx\frac{0.050\,\pi(0.1427)^2(0.809)(10000)}{1.017}(0.313)
\approx7.96\ \text{eV/Å}.
$$
Direct quadrature gives 7.91 eV/Å, which is used below.

Electronic stopping comes from electrons scattering off the moving ion. In the ion's frame, an electron of velocity $\mathbf u$ delivers momentum at the mean rate $|\mathbf u|\,\mathbf u\,\sigma_{tr}(u)$ per unit electron density, where $\sigma_{tr}$ is the transport cross section. For independent electrons and elastic scattering, the Pauli blocking terms cancel between each process and its reverse. The velocity distribution is a Fermi sphere of radius $v_F$, shifted by $-\mathbf v$. To first order in $\mathbf v$ its change lies on the surface:
$$
\delta f=-\frac{3}{4\pi v_F^3}\,\delta(u-v_F)\,\hat{\mathbf u}\cdot\mathbf v .
$$
With electron density $n$, the force is
$$
\mathbf F=n\int d^3u\,\delta f\,u^2\hat{\mathbf u}\,\sigma_{tr}
=-\frac{3n}{4\pi v_F^3}\,v_F^4\sigma_{tr}(v_F)\,\frac{4\pi}{3}\mathbf v
=-nv_F\sigma_{tr}(v_F)\,\mathbf v .
$$
The angular integral of $\hat{\mathbf u}(\hat{\mathbf u}\cdot\mathbf v)$ supplied $4\pi\mathbf v/3$. Slow-ion drag is thus proportional to speed, or to $\sqrt E$. At 10 keV the ion moves at $0.20\,v_F$, taking four valence electrons per atom; for constant $\sigma_{tr}$ the linear law is then 1.6% below the full average.

The size of the drag is a second model input, the Lindhard–Scharff coefficient:
$$
S_e=\frac{8\pi Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,v,
\qquad NS_e=6.50\ \text{eV/Å at 10 keV}.
$$

## The depth equation and its linear solution

Let the ion advance by a small $\delta x$. It loses energy $NS_e\delta x$ to electrons and may collide once. After a collision its remaining mean displacement points along the new direction, so its component along the old one is $\cos\varphi\,R(E-T)$. Hence
$$
\begin{aligned}
R(E)={}&\delta x+\Big(1-N\delta x\!\int\! d\sigma\Big)R(E-NS_e\delta x)\\
&+N\delta x\int d\sigma\,\cos\varphi\,R(E-T).
\end{aligned}
$$
Expanding $R(E-NS_e\delta x)$ to first order and dividing by $\delta x$,
$$
1=N\int d\sigma\,[R(E)-\cos\varphi\,R(E-T)]+NS_e\frac{dR}{dE}.
$$
Try $R=cE$. Then $R(E-T)=cE(1-t)$, and the equation becomes $cK=1$, where
$$
K(E)=NS_e+NE\int d\sigma\,[1-(1-t)\cos\varphi].
$$
The trial is consistent to the extent that $K$ is constant. Nothing has yet been expanded in $t$.

## Soft collisions: leading term and first correction

From the kinematics, $(1-t)\cos\varphi=[1-(1+\mu)t/2]\sqrt{1-t}$. Using $\sqrt{1-t}=1-t/2-t^2/8-\dots$,
$$
(1-t)\cos\varphi=1-\Big[\frac12+\frac{1+\mu}{2}\Big]t
+\Big[\frac{1+\mu}{4}-\frac18\Big]t^2+\dots
$$
and therefore
$$
1-(1-t)\cos\varphi=\Big(1+\frac{\mu}{2}\Big)t-\frac{1+2\mu}{8}t^2+O(t^3).
$$
Since $E\int t\,d\sigma=S_n$, this gives
$$
K\approx NS_e+NS_n\left[1+\frac{\mu}{2}-\frac{1+2\mu}{8}\,
\frac{\int t^2d\sigma}{\int t\,d\sigma}\right].
$$

The leading term gives the simple estimate
$$
R_0=\frac{E}{N[S_e+(1+M_2/2M_1)S_n]}
=\frac{10000}{6.50+2.276\times7.91}\approx408\ \text{Å}.
$$
In the factor 2.276, the 1 represents energy loss and $\mu/2=1.276$ represents loss of direction. A light ion on heavier atoms is turned aside strongly for the energy it gives up, which is why its depth is well below its path length.

The correction needs the ratio of moments. Approximate the screened potential, over the distances that matter, by $V\propto1/r^2$. For weak deflection, the transverse impulse is force times duration, $b^{-3}\times b/v$; dividing by the momentum gives $\Theta\propto1/(Eb^2)$. Thus $t\propto\Theta^2\propto1/(E^2b^4)$, or $b^2\propto1/(E\sqrt t)$, and
$$
d\sigma=\pi|d(b^2)|\propto\frac{dt}{E\,t^{3/2}} .
$$
Continued up to $t=\gamma$, this law makes $S_n=E\int t\,d\sigma$ independent of energy. The computed $NS_n$ is indeed fairly flat: 8.10, 8.92 and 7.91 eV/Å at 1, 3 and 10 keV. The moment ratio is
$$
\frac{\int_0^\gamma t^{1/2}dt}{\int_0^\gamma t^{-1/2}dt}
=\frac{\tfrac23\gamma^{3/2}}{2\gamma^{1/2}}=\frac{\gamma}{3}=0.270 .
$$
The correction to the factor is $-(1+5.102)(0.270)/8=-0.206$, so the factor becomes 2.070 and
$$
R_1=\frac{10000}{6.50+2.070\times7.91}\approx437\ \text{Å}.
$$

Quadrature with the ZBL potential and no expansion in $t$ gives a factor 2.075 and also 437 Å. The closeness is partly luck. The next term of the expansion is $-\mu t^3/16$, and in the same power law it contributes $-\mu\gamma^2/80\approx-0.02$. All omitted terms together amount to about $-0.03$, some 15% of the correction. Here this is offset by the error of the power law itself, which overestimates the moment ratio: the ZBL value at 10 keV is 0.23 rather than 0.27.

As the energy rises well above 10 keV, a growing share of $S_n$ comes from soft collisions inside the screening length. There the force approaches the Coulomb form, so that roughly $d\sigma\propto dt/t^2$ above a small cutoff $t_{min}$ set by screening. The moment ratio is then about $\gamma/\ln(\gamma/t_{min})$, which vanishes only logarithmically. The computed factor rises accordingly slowly towards 2.276: it is 1.999, 2.032, 2.075 and 2.156 at 1, 3, 10 and 100 keV.

## Why the depth is almost linear, and when it is not

Between 10 and 3 keV the electronic part of $K$ falls from 6.50 to 3.56 eV/Å, while the nuclear part rises from 16.41 to 18.13 eV/Å. The partial cancellation leaves $K$ at 22.9 and 21.7 eV/Å. At 1 keV both parts are lower than at 3 keV and $K=18.2$ eV/Å, so the linear law is a property of this energy range.

The effect of a slowly varying $K$ follows from $R=Ec(E)$ with $c(E-T)\approx c-Tc'$. The depth equation becomes
$$
cK+c'EB=1,\qquad
B=N\Big[S_e+\int d\sigma\,T(1-t)\cos\varphi\Big].
$$
Inserting $c'\approx-K'/K^2$ in the small term,
$$
R\approx\frac EK\left[1+\frac BK\,\frac{d\ln K}{d\ln E}\right].
$$
Because $(1-t)\cos\varphi\le1$, $B$ is at most $N(S_e+S_n)=14.4$ eV/Å at 10 keV, so $B/K\le0.63$. The full estimates at 5 and 20 keV, 222.0 and 870.6 Å, correspond to $K=22.5$ and 23.0 eV/Å and a logarithmic slope of about 0.014. With this average slope the first-order correction is below 1%. The slope itself changes markedly over the interval: it is about 0.05 at 5 keV, where the first-order correction is about 2%, and about 0.01 at 10 and 20 keV. Higher terms are of the same size or larger, so only the percent scale is meaningful: $E/K$ falls short of the true solution by about 3% at 5 keV and by roughly 1% at 10–20 keV.

The opposite limit shows the failure clearly. If electronic drag dominates, still with $S_e\propto\sqrt E$, the depth equation reduces to $dR/dE=1/(NS_e)$, whose solution is $R=2E/(NS_e)$. The linear trial gives half of this. The bracket above, with $B/K=1$ and slope $1/2$, recovers 1.5 of the required factor 2. The simple formula should therefore not be carried to energies where nuclear stopping is minor.

## Reading the numbers

The Monte Carlo simulation samples individual collisions and uses neither the linear trial nor the expansion in $t$. It gives these infinite-medium depths:

| Energy (eV) | $R_0$ (Å) | $E/K$ (Å) | Simulation (Å) |
|---:|---:|---:|---:|
| 5000 | 204 | 222 | 230 ± 1 |
| 10000 | 408 | 437 | 440 ± 2 |
| 20000 | 829 | 871 | 876 ± 4 |

The uncertainties are statistical standard errors. Relative to the simulation, the simple estimate is 5–11% low, and the full $K$ is about 3% low at 5 keV and roughly 1% low at 10 and 20 keV, where the statistical error is about 0.5%. The simulation shares the potential and drag law, so this agreement tests the transport argument, not those inputs.

The drag coefficient can be varied instead. Multiplying it by 0.75 raises the 10 keV depth by 6–7%; multiplying it by 1.5 lowers it by about 10%. These ratios of simulated depths carry a statistical error of a little under one percentage point. The formula with $K$ predicts 8% and 12%. The depth is insensitive because electrons supply only $6.50/22.91=28\%$ of $K$ at 10 keV, and a smaller share at lower energies.

A real target has a surface. About 4% of the simulated 10 keV ions cross it, and the others have a mean depth of 459 Å, or 46 nm, with a standard deviation of 221 Å. The simple estimate, 41 nm, is 11% below that mean. Within this model, boron at 10 keV therefore stops several tens of nanometres deep, with a spread about half as large as the mean depth. The complete numerical output follows.

## Table of computed values

```
Z1, Z2: 5, 14; masses: 11.009, 28.085 u
atomic density: 0.050 per A^3
initial / stopping energy: 10000 / 20 eV
Coulomb constant e^2: 14.400 eV A
screening length: 0.1427 A
largest impact parameter: 2.141 A
mass ratio M2/M1: 2.551; gamma: 0.8092
reduced energy at 10000 eV: 1.017
trajectory impact parameter: 0.15 A
energy fraction, trajectory / formula: 0.04322 / 0.04322
lab cosine, trajectory / formula: 0.94388 / 0.94388
ion speed / Fermi speed: 0.200
Fermi-sphere drag / linear law: 1.0159
implied electron transport area: 6.52 A^2
stopping and K in eV/A; last column is fitted Sn / quadrature Sn
E (eV)    N Se    N Sn   K simple  K full  fit ratio
  1000    2.06    8.10    20.49    18.24    0.9988
  3000    3.56    8.92    23.87    21.69    1.0036
 10000    6.50    7.91    24.50    22.91    1.0077
soft-collision factor 1+M2/(2M1): 2.276
full factor at 1000, 3000, 10000, 100000 eV: 1.999, 2.032, 2.075, 2.156
path at 10000 eV, integral / simulation: 819.7 / 801.7 A
depths in A: simple, full K, infinite medium, standard error
  5000 eV: 204.1, 222.0, 229.8, 1.3
 10000 eV: 408.2, 436.5, 439.7, 2.2
 20000 eV: 829.1, 870.6, 875.9, 3.7
infinite-medium depth per energy (nm/keV): 4.60, 4.40, 4.38
simulated depth / path at 10000 eV: 0.548
fraction crossing surface: 3.71 percent
mean depth of retained ions: 459.1 A
depth spread of retained ions: 221.0 A
retained mean depth converted: 45.9 nm
simple estimate converted: 40.8 nm
drag x 0.75: depth 469.6 A; ratio 1.068, predicted 1.076
drag x 1.50: depth 397.7 A; ratio 0.904, predicted 0.876
```
